Local neutrality for tight-binding band offsets: a user's guide

**The decision**

A tight-binding model of a gate stack needs one number that its bulk parameters do not supply: the energy of the oxide bands relative to the semiconductor bands. You can enter an offset by hand, or let the calculation shift each atomic layer until that layer is neutral. The choice decides the barrier that carriers meet. With the second choice you must also decide how thick the slab should be, where to start, and when to stop.

Strict neutrality gives a reproducible lineup for a gapped model, whatever the starting lineup. It is not the full electrostatic answer: it is the limit of infinitely strong screening.

**The model and its zero of energy**

Materials A (semiconductor) and B (oxide) form a free-standing slab of M layers. Each layer has a valence-like orbital v and a conduction-like orbital c of opposite parity. The in-plane wavevector enters through s = cos q_x + cos q_y. The on-site energies are

D_v = −2t_v − 4w_v + 2w_v s
D_c = E_g − 2t_c − 4w_c + 2w_c s

and the hopping matrix from one layer to the next, in the order (v, c), is

T = [[t_v, V], [−V, t_c]].

In a bulk crystal with phase k per layer,

H(k) = D + T e^(ik) + Tᵀ e^(−ik).

Its v–c element is V e^(ik) − V e^(−ik) = 2iV sin k. We take t_v, w_v > 0 and t_c, w_c < 0. The diagonal v energy then never exceeds 0, and the diagonal c energy is never below E_g. Coupling pushes the two levels apart and vanishes at k = 0, so the band edges are 0 and E_g.

A potential energy U_i shifts both orbitals of layer i. Deep in each material the valence edge is therefore U_A or U_B, and the offsets are

Δ = U_A − U_B
Δ_c = (E_gB + U_B) − (E_gA + U_A) = E_gB − E_gA − Δ.

A bulk layer holds one electron per spin, since one of its two bands is full and all layers are equivalent. Neutrality thus means n_i = 1 per spin. Across the interface, T is the mean of the two bulk matrices.

**Why the starting lineup drops out**

Fill the lowest M states per spin at every q, and let w_q be the sampling weights. Define

F(U) = Σ_q w_q Σ_filled ε − Σ_i U_i.

The sum of the M lowest levels is the minimum, over all sets of M orthonormal orbitals, of the summed energy expectation values. For a fixed set that sum is linear in U. A minimum of linear functions is concave, so F is concave.

First-order perturbation theory gives the derivative of the filled sum with respect to U_i as the filled weight on layer i. Hence

∂F/∂U_i = n_i − 1,

and a neutral slab sits at a maximum of F.

For the curvature, change the potentials by δ_i. In second order, terms between two filled states cancel in pairs, leaving

δ²F = −Σ_q w_q Σ_vc |Σ_i δ_i ρ_i|² / (ε_c − ε_v),

where v and c now label filled and empty slab states, and ρ_i is the overlap of the two on layer i. Writing this as −½ δᵀKδ gives

K_ij = −∂n_i/∂U_j = 2 Σ_q w_q Σ_vc ρ_i ρ_j / (ε_c − ε_v).

If δᵀKδ = 0, the perturbation mixes no filled state with an empty one. It then commutes with the density matrix P, so (δ_i − δ_j)P_ij = 0. When P links each pair of neighbouring layers at some q, all δ_i are equal. Only a common shift costs nothing. Two different maxima of a concave function would be joined by a flat segment, which this excludes. For this filling the neutral potentials are unique up to a constant.

A maximum does exist. Let the potentials be λδ_i with unequal δ_i and growing λ. List every δ_i twice, once per orbital, and put the M electrons in the lower half of the list. Their sum is less than half the total, that is, less than Σδ_i. This trial state bounds F from above by a constant minus a positive multiple of λ, so F falls without limit in every nonuniform direction.

Two conditions remain. Filled and empty states must stay separated at the maximum; otherwise F may have a corner there, and neutrality may need fractional occupations. The filling must also correspond to one Fermi level. For the 9+9 slab below, the highest filled level lies under the lowest empty one on the sampling grid and at q = 0. Populations recomputed at a single Fermi level from

n_i = 1 + (1/π) ∫₀^∞ Re tr G_ii(E_F + iω) dω

equal 1 to within 2×10⁻¹⁵. The formula works because each level ε contributes ½ sign(E_F − ε) to the integral term, and the two orbitals supply the leading 1.

**Choosing the iteration**

The simplest update raises any layer with too many electrons:

U_i ← U_i + β(n_i − 1).

Near the solution n − 1 = −KδU, so each step multiplies the error by 1 − βK. This converges locally for 0 < β < 2/λ_max, where λ_max is the largest eigenvalue of K. With β = 1/λ_max the slowest error loses a fraction βλ₂ per step, λ₂ being the smallest nonzero eigenvalue.

That eigenvalue is small in thick slabs. A smooth potential costs F an amount set by its slope, about 1/M per layer for the slowest variation. Summed over M layers, the squared slopes give 1/M, while the squared potentials give M. Their ratio scales as 1/M² at fixed composition. From 9+9 to 25+25 layers λ₂ falls by a factor 0.1301, against (18/50)² = 0.1296.

Newton's method avoids the slow mode. It asks for n − 1 − Kδ = 0, but K cannot be inverted along a common shift. Solve instead

(K + 11ᵀ/M) δ = n − 1,

where 1 is the column of ones. Multiplying from the left by 1ᵀ, and using 1ᵀK = 0 and Σ(n_i − 1) = 0, gives Σδ_i = 0. The added term therefore fixes the mean and changes nothing else. The slope of F along the step is (n − 1)·δ = δᵀKδ > 0, so a short enough step always raises F. Shorten the step until it does.

**Worked example: a stack in the silicon/hafnia regime**

The gaps are roughly those of silicon and hafnia; the hoppings are round model values. In eV:

A: E_g = 1.1, t_v = 0.5, t_c = −0.5, w_v = 0.3, w_c = −0.3, V = 1.4
B: E_g = 5.8, t_v = 0.3, t_c = −0.5, w_v = 0.2, w_c = −0.3, V = 1.8

The layer spacing is d = 0.27 nm and the in-plane period a = 0.30 nm. The in-plane grid is 8×8; for 9+9 layers a 12×12 grid changes Δ by about 10⁻⁶ eV.

The two gaps overlap if the B valence edge lies below the A conduction edge (−Δ < 1.1) and the A valence edge lies below the B conduction edge (Δ < 5.8). Starts at −3, 0, 2, 5 and 8 eV therefore include one beyond each end of this window. In the 9+9 slab all five reach Δ = 2.6116 eV, in 3 to 6 Newton steps, with a spread below 10⁻¹² eV.

Simple mixing on a smaller 4+4 slab, started 1 eV above the solution with β = 11.3 eV per electron, takes about 350 steps to bring the norm of n − 1 below 10⁻⁸. The observed loss per step, 0.0357, matches βλ₂. For 25+25 layers λ₂ = 8.28×10⁻⁵ eV⁻¹. With the same β, the loss would be 11.3 × 8.28×10⁻⁵ = 9.4×10⁻⁴ per step, and reducing the slowest error by 10⁸ would take about 18.4/(9.4×10⁻⁴) ≈ 20,000 steps.

The same eigenvalue governs the stopping rule. In the linear regime

|δU| ≤ |n − 1|/λ₂,

with vector norms on both sides. A residual norm of 10⁻⁵ electron in the 25+25 slab allows |δU| up to 10⁻⁵/(8.28×10⁻⁵) = 0.12 eV. This norm, taken with the mean shift removed, combines all 50 layers, so it is a loose upper bound on the error of any one of them: the same residual norm allows at most about 0.03 eV in a single layer or in Δ. A tolerance of 10⁻⁵ applied to each layer separately permits a residual norm up to √50 times larger. Set the charge tolerance from the potential error you can accept, multiplied by λ₂.

**Choosing the thickness and the place to read Δ**

The method needs flat potentials inside each material, and neutrality enforces them. Suppose the potential rises by f per layer in the bulk. With x the layer index, [x, H] = i∂_kH, so between bulk states

⟨c|x|v⟩ = i⟨c|∂_kH|v⟩/(ε_v − ε_c).

The perturbation fx mixes c into v with amplitude f⟨c|x|v⟩/(ε_v − ε_c). The mean position changes by twice the product of amplitude and matrix element; two spins give another factor 2. The displacement per layer is

p = −χf,  χ = 4⟨ |⟨c|∂_kH|v⟩|² / (ε_c − ε_v)³ ⟩,

where the outer brackets average over k and q. The minus sign says that electrons move towards lower energy. In a uniformly polarized stack, p is also the number of electrons crossing each plane between layers. For 31-layer slabs of each material, the number crossing a central plane agrees with this integral to within 1%.

At f = 0 and V = 0, every v orbital of a pure slab is filled, so every layer is neutral. Turning V on never closes the gap: the v levels start at or below 0, the c levels at or above E_g, and the coupling only pushes the two groups apart. The bulk keeps its inversion symmetry throughout, which forbids a net flow in either direction, so no charge has crossed a bulk plane. If every layer from the surface to that plane is neutral, p = 0. Since χ > 0, f = 0 in linear response. In the 25+25 slab the largest central slope is 3×10⁻⁶ eV per layer.

The remaining thickness error comes from surfaces and interface being too close:

3+3 layers: Δ = 2.6272 eV
5+5 layers: 2.6148 eV
9+9 layers: 2.6116 eV
17+17 layers: 2.6111 eV
25+25 layers: 2.6110 eV

Relative to the thickest slab, 3+3 layers err by 16 meV and 9+9 by 0.6 meV. For these parameters nine layers of each material suffice for a meV-level model offset. A smaller gap may need more, because the density matrix then usually reaches further; that dependence was not tested here.

Read Δ at the central layers. Next to the interface, the last A layer lies 0.0336 eV above its plateau and the first B layer 0.0296 eV below its own. Subtracting those two would give 2.6110 + 0.0336 + 0.0296 = 2.6742 eV.

The result is Δ = 2.61 eV (4.18×10⁻¹⁹ J) and Δ_c = 5.8 − 1.1 − 2.61 = 2.09 eV.

**What fixes the number**

Two cases can be solved by hand. First take one layer of each material, with no couplings except x between v_A and c_B, and y between c_A and v_B (magnitudes). The Hamiltonian splits into two 2×2 blocks with level separations

D₁ = E_gB + U_B − U_A = E_gB − Δ
D₂ = E_gA + U_A − U_B = E_gA + Δ.

For positive separations, the filled state of the first block has weight ½[1 − D₁/√(D₁² + 4x²)] on B. This depends on x/D₁ alone and increases with it. The second block sends electrons to A by the same function of y/D₂. Neutrality requires x/D₁ = y/D₂, or

(E_gB − Δ)/(E_gA + Δ) = x/y
Δ = (E_gB − rE_gA)/(1 + r),  r = x/y.

With x = 0.06 eV and y = 0.03 eV, r = 2 and Δ = (5.8 − 2.2)/3 = 1.20 eV, which the iteration reproduces. Equal couplings align the midgaps: Δ = (5.8 − 1.1)/2 = 2.35 eV. Strong leakage from A valence states into B conduction states lowers Δ, which widens the energy separation opposing that leakage.

Second, let t_c = −t_v and w_c = −w_v in both materials, with flat potentials and aligned midgaps. Measured from midgap, exchanging v and c in every layer turns H into −H, so it exchanges filled and empty states. A layer with two orbitals then obeys n_i = 2 − n_i, giving n_i = 1 at any coupling strength. By uniqueness this is the answer. A 4+4 slab made symmetric in this way returns 2.350000 eV.

The worked example lacks this symmetry. Its mean orbital energies at s = 0 are (−2.2 + 3.3)/2 = 0.55 eV in A and (−1.4 + 8.0)/2 = 3.30 eV in B. Aligning them would give 2.75 eV, so neither this rule nor the midgap rule replaces the calculation. Multiplying all interface hops by 0.8 or 1.2 in the 9+9 slab gives 2.623 or 2.599 eV. The small change is plausible because the two-layer formula contains only a ratio of couplings, which this scaling leaves fixed. It does not mean that the interface bonds are unimportant: in the two-layer formula, raising r from 1 to 1.2 lowers Δ from 2.35 to 2.04 eV. The slab is about twice as sensitive: in 9+9 layers, multiplying only the v_A–c_B interface hop by 1.2 lowers Δ by 0.64 eV, while multiplying both v–c interface hops by 1.2 lowers it by 0.004 eV.

**When to replace neutrality by electrostatics**

A sheet with one excess electron per cell lowers the energy of another electron by e²d/(2ε₀a²) for each layer of distance. Define

C = e²d/(ε₀a²) = 54.3 eV,  W_ij = −|i − j|/2.

With two spins, the potentials obey

U = U_bare + 2CW(n − 1),

where U_bare is the lineup before electrons move between layers. Near the neutral solution U_N, insert n − 1 = −K(U − U_N) and subtract U_N from both sides:

(1 + 2CWK)(U − U_N) = U_bare − U_N.

For C → 0 the bare lineup survives unchanged. For C → ∞ the neutral lineup is recovered: multiplying C by 1000 brings Δ within 0.01 eV of it for bare lineups 1 eV above and below.

At the actual C, in the 9+9 slab, bare lineups of 1.612 and 3.612 eV end at 2.335 and 2.885 eV. The surviving fraction is

S = (2.885 − 2.335)/(3.612 − 1.612) = 0.275.

Strict neutrality sets S to zero. If your bare lineup is known and differs from the neutral one by 1 eV, ignoring it costs about 0.28 eV here, and the electrostatic option is the better choice. If it is unknown, neutrality is a defined estimate, and the unknown bare lineup contributes an uncertainty of S times the plausible mismatch. Uncertain hoppings and interface bonds add to this.

The model's electronic permittivities follow from χ. A field E gives f = eEd and a dipole e²d²χE per cell of volume a²d, so ε_r = 1 + Cχ. This yields 9.4 for A and 2.5 for B.

**The real stack**

Measured silicon/hafnia offsets are roughly 3 eV for valence bands and 1.5 eV for conduction bands. The model gives 2.6 and 2.1 eV. These values depend on the round hoppings and on the averaged interface bonds, so the comparison does not validate the model for the real interface. Its gaps are direct, whereas silicon's is indirect. Its band-edge masses are not those of silicon either: A has about 0.07 m₀ along the normal and 1.4 m₀ in plane, against roughly 0.92 and 0.19 m₀ for a silicon conduction valley. Its permittivities are below the rough real electronic values of 12 and 4, and its cell area of 0.09 nm² is below the 0.15 nm² of a silicon (001) surface cell. Real stacks also often contain a thin silicon-oxide interlayer.

Besides the unknown balance of the interface couplings, a large omission is the ionic interface dipole. Moving one charge e per cell by 0.01 nm adds 54.3 × 0.01/0.27 = 2.01 eV to the bare lineup. If this step lies between the last A layer and the first B layer, about 0.275 × 2.01 = 0.55 eV survives, with either sign possible. The fraction depends on position: one to three bonds into the oxide 0.76 to 0.80 eV survives, approaching 2.01/ε_r of B, and one to three bonds into the semiconductor 0.28 to 0.23 eV. In an undoped stack, thermal occupation is minor by comparison: at 400 K the factor exp(−E_gA/2k_BT) is 1.2×10⁻⁷.

Do not impose strict neutrality on a biased device, since it removes the internal field. A gate field of 5 MV/cm in the oxide, a high value near the breakdown range of hafnia films, drops 0.135 V per layer. Fixed charge of 10¹² cm⁻² at one face of the oxide, with all its flux crossing the oxide and a rough static permittivity of 20, gives 0.09 MV/cm, or 0.04 V across 17 layers (4.59 nm). Charge elsewhere, or flux shared with the other side, gives a smaller drop. Determine Δ in an unbiased slab, hold it fixed as an approximation, and let Poisson's equation supply these slopes. To read an offset from a biased profile, extrapolate the potential on each side back to the plane midway between the last A layer and the first B layer. The two slopes differ, so another choice of plane would give another offset. The midway plane is a convention, not an exact rule: in a 13+13 slab with electrostatics, an oxide slope of 0.135 eV per layer shifts the offset read there by about 0.016 eV, with a sign set by the field. The plane that leaves the offset unchanged lies about 0.16 layer towards A.

The remaining digits are in the numerical output.

Table of computed values

```
order of parameters: gap, tv, tc, wv, wc, vc
semiconductor parameters (eV): 1.1 0.5 -0.5 0.3 -0.3 1.4
oxide parameters (eV): 5.8 0.3 -0.5 0.2 -0.3 1.8
layer spacing, in-plane period: 0.27, 0.3 nm
symmetric-case lineup: 2.350000 eV; midgap rule 2.350000 eV
weak-bond couplings x, y: 0.06, 0.03 eV
weak-bond lineup: 1.20000 eV; formula 1.20000 eV
9+9 layers, start -3.0 eV: offset 2.611585 eV, 6 Newton steps
9+9 layers, start  0.0 eV: offset 2.611585 eV, 4 Newton steps
9+9 layers, start  2.0 eV: offset 2.611585 eV, 3 Newton steps
9+9 layers, start  5.0 eV: offset 2.611585 eV, 4 Newton steps
9+9 layers, start  8.0 eV: offset 2.611585 eV, 6 Newton steps
spread over starts: 2.5e-13 eV
Green-function neutrality error: 1.7e-15 electron/spin
3+3 layers: offset 2.62715 eV, smallest nonzero K 5.492e-03 1/eV
5+5 layers: offset 2.61484 eV, smallest nonzero K 2.038e-03 1/eV
9+9 layers: offset 2.61159 eV, smallest nonzero K 6.361e-04 1/eV
13+13 layers: offset 2.61115 eV, smallest nonzero K 3.056e-04 1/eV
17+17 layers: offset 2.61105 eV, smallest nonzero K 1.789e-04 1/eV
25+25 layers: offset 2.61101 eV, smallest nonzero K 8.278e-05 1/eV
K ratio, 25+25 to 9+9: 0.1301; inverse-square rule 0.1296
largest central potential slope: 2.8e-06 eV/layer
valence offset, 25+25 layers: 2.611 eV = 4.183e-19 J
conduction offset, 25+25 layers: 2.089 eV
offset from aligned mean orbital energies: 2.750 eV
last 4 semiconductor U minus centre (eV): 0.0011 0.0026 0.0086 0.0336
first 4 oxide U minus centre (eV): -0.0296 -0.0043 -0.0007 -0.0001
finer in-plane grid changes offset by -1.3e-06 eV
simple mixing, 4+4 layers: factor 11.323 eV/electron, 355 steps
fractional loss per step: seen 0.03571, from K 0.03571
Coulomb energy C: 54.285 eV
model electronic permittivities: semiconductor 9.382, oxide 2.485
screened offset, bare lineup 1.612 eV: 2.335 eV
screened offset, bare lineup 3.612 eV: 2.885 eV
surviving fraction S of bare lineup: 0.2750
ion shift 0.01 nm, charge e per cell: bare 2.011 eV, screened 0.553 eV
offset with interface hops x0.8, x1.2: 2.623, 2.599 eV
fixed charge 1e+12 /cm2, static permittivity 20: field 0.0905 MV/cm
its drop across 4.59 nm oxide: 0.0415 V
gate field 5 MV/cm: drop per layer 0.135 V
band-edge occupation factor at 400 K: 1.2e-07
```
